# Two-dimensional exciton absorption in an in-plane field by Chebyshev propagation

## Result

For a strictly two-dimensional electron-hole pair in a uniform in-plane field \(F\), the absorption in units of the free interband step is

\[
A(E)=4\,\mathrm{Re}\int_0^\infty dt\,e^{i(E+i\Gamma)t}C(t),\qquad C(t)=\langle c|e^{-iHt}|c\rangle,
\]
\[
H=-\nabla^2-\frac2r+fx .
\]

Here \(|c\rangle\) is the relative-coordinate delta function at contact, \(E\) is measured from the gap, and \(\Gamma\) is the half width at half maximum of the damping. On a square lattice of spacing \(h\), with the spectrum of \(H\) inside \([E_c-R,E_c+R]\),

\[
A(E)=\frac{4}{Rh^2Z}\,\mathrm{Re}\,\frac{\sum_{n\ge0}(2-\delta_{n0})\mu_nq^n}{\sqrt{1-z^2}},
\]
\[
z=\frac{E+i\Gamma-E_c}{R},\qquad q=z-i\sqrt{1-z^2}.
\]

The \(\mu_n\) are Chebyshev moments of the contact site and \(Z\) is a contact normalisation near one. Two precautions matter: the on-site Coulomb energy must be calibrated, and the wave leaving downhill must be absorbed.

The model assumes parabolic bands, an unscreened \(1/r\) attraction, low pair density and a momentum-independent dipole element. The slowly varying photon-energy prefactor is held constant.

## Units and the time integral

With reduced mass \(\mu\) and permittivity \(\varepsilon\), lengths are in \(a=4\pi\varepsilon_0\varepsilon\hbar^2/(\mu e^2)\) and energies in \(Ry=\hbar^2/(2\mu a^2)\). The Coulomb energy is then \(-2/r\), and \(f=eFa/Ry\). Time is in \(\hbar/Ry\). Downhill is \(x<0\).

The golden rule gives absorption proportional to \(\sum_n|\phi_n(0)|^2\delta(E-E_n)\). Without interaction or field this sum is

\[
\int\frac{d^2k}{(2\pi)^2}\delta(E-k^2)=\frac1{4\pi}\qquad(E>0),
\]

so dividing by the free step multiplies it by \(4\pi\). Damping replaces each delta function by a Lorentzian:

\[
\mathrm{Re}\int_0^\infty e^{i(E-E_n+i\Gamma)t}dt=\mathrm{Re}\frac{i}{E-E_n+i\Gamma}=\frac{\Gamma}{(E-E_n)^2+\Gamma^2}.
\]

This is \(\pi\) times the normalised Lorentzian. The prefactor is therefore \(4\pi/\pi=4\).

## Lattice and contact calibration

The five-point Laplacian puts \(4/h^2\) on the diagonal and \(-1/h^2\) on each bond. A delta function is the unit site vector \(|0\rangle\) divided by \(h\), which gives the factor \(1/h^2\). Since \(H\) and the initial state are even in \(y\), one stores \(y\ge0\) with basis states \((|i,j\rangle+|i,-j\rangle)/\sqrt2\) for \(j>0\). The hop from \(j=0\) to \(j=1\) becomes \(-(2/\sqrt2)/h^2=-\sqrt2/h^2\).

The Coulomb energy at \(r=0\) is written \(-2c/h\). To find the limiting \(c\), take a smooth radial \(g(r)\) with Mellin transform \(G(s)=\int_0^\infty g\,r^{s-1}dr\). For \(\mathrm{Re}\,s>1\) the lattice sum is \(\sum'_{\mathbf n}|\mathbf n|^{-1-s}=4\zeta(\tfrac{1+s}2)\beta(\tfrac{1+s}2)\), where \(\beta\) is the Dirichlet beta function and the prime omits the origin. Hence

\[
h^2\sum_{\mathbf n}{}'\frac{g(h|\mathbf n|)}{h|\mathbf n|}=\int\frac{ds}{2\pi i}G(s)h^{1-s}\,4\zeta\!\left(\tfrac{1+s}2\right)\beta\!\left(\tfrac{1+s}2\right).
\]

Move the contour left. The pole at \(s=1\) has residue \(4\cdot2\cdot\beta(1)G(1)=2\pi\int g\,dr\), the wanted integral of \(g/r\). The pole of \(G\) at \(s=0\) adds \(4h\,\zeta(\tfrac12)\beta(\tfrac12)g(0)\). The origin must cancel this term, so

\[
c_0=-4\zeta(\tfrac12)\beta(\tfrac12)=3.900265 .
\]

The site carries probability \(h^2|\phi(0)|^2\). An error \(\delta c\) therefore shifts the energy, to first order, by

\[
\delta E=-2h|\phi(0)|^2\,\delta c .
\]

Even with \(c_0\), the cusp leaves an error. The lattice kinetic energy is \(k^2-h^2(k_x^4+k_y^4)/12+\dots\), while the 1s momentum density falls as \((k^2+4)^{-3}\). The mean of \(k^4\) then diverges logarithmically and is cut off near \(k\sim1/h\), which gives an error of order \(h^2\ln(1/h)\).

The zero-field 1s state is known in closed form. From \(\nabla^2e^{-2r}=(4-2/r)e^{-2r}\) follows \(He^{-2r}=-4e^{-2r}\). Its norm is \(2\pi\int re^{-4r}dr=\pi/8\), so \(|\phi_{1s}(0)|^2=8/\pi\). Sparse diagonalization with \(c_0\) gives \(-4.132\) at \(h=0.1\) and \(-4.039\) at \(h=0.05\).

This short-range error acts mainly through the contact density, so it can be tuned away once. Choose \(c(h)\) to make the lattice 1s energy \(-4\), and let \(Z(h)\) be the lattice contact density divided by \(8/\pi\). At \(h=0.1\) this gives \(c=3.651\) and \(Z=1.001\). The 2s state is not fitted. In a box with \(L=10a\) its energy comes out as \(-0.4448\) against \(-4/9\), and its contact density, after division by \(Z\), is 2.4% above the analytic value. The 2s state is much wider than the 1s state and feels the wall. With \(L=20a\) the energy is \(-0.4454\) and the excess is 1.4%. The wall thus supplies about one point of the 2.4% and hides part of the energy error; the rest is lattice error that the 1s calibration does not remove.

## Transforming the propagation term by term

Let \(H_s=(H-E_c)/R\). The Chebyshev form of the propagator is

\[
e^{-iHt}=e^{-iE_ct}\sum_n(2-\delta_{n0})(-i)^nJ_n(Rt)T_n(H_s).
\]

The autocorrelation thus needs only \(\mu_n=\langle0|T_n(H_s)|0\rangle\), and no time grid is required. For an eigenvalue \(x\) of \(H_s\), the time integral is \((i/R)/(z-x)\). The generating function is

\[
\sum_n(2-\delta_{n0})q^nT_n(x)=\frac{1-q^2}{1-2xq+q^2}
=\frac{q^{-1}-q}{q^{-1}+q-2x}.
\]

Because \(q^{-1}=z+i\sqrt{1-z^2}\), the numerator is \(2i\sqrt{1-z^2}\) and the denominator is \(2(z-x)\). Dividing the sum by \(R\sqrt{1-z^2}\) reproduces \((i/R)/(z-x)\). The root has positive real part, which makes \(|q|<1\) for \(\Gamma>0\).

Write \(q=e^{-i\theta-\eta}\). Then \(\mathrm{Im}\,z=\sin\theta\sinh\eta\), so \(\eta\simeq\Gamma/(R\sin\theta)\) for small damping. Requiring \(|q|^N=\epsilon\) gives

\[
N\simeq\frac{\ln(1/\epsilon)}{\Gamma}\sqrt{(E-E_{\min})(E_{\max}-E)},
\]

where \(E_{\min},E_{\max}=E_c\mp R\).

An explicit time grid is possible but brings aliasing. With step \(\Delta\) and \(\omega=E+i\Gamma-E_n\), the trapezoidal sum is

\[
\Delta\left(\frac12+\sum_{j\ge1}e^{i\omega j\Delta}\right)=\frac{i\Delta}{2}\cot\frac{\omega\Delta}{2}
\]

instead of \(i/\omega\). It repeats with period \(2\pi/\Delta\), which must exceed the spectral width.

## Absorbing the outgoing wave

A field-ionised pair runs downhill. With \(H=p^2+fx\), its speed at distance \(s\) downhill is \(2\sqrt{E+fs}\). Neglecting the Coulomb term, a hard wall at \(L\) returns it after

\[
t_r=2\int_0^L\frac{ds}{2\sqrt{E+fs}}=\frac2f\left(\sqrt{E+fL}-\sqrt E\right),\qquad E>0.
\]

The echo is reduced roughly by \(e^{-\Gamma t_r}\). This is only an order-of-magnitude guide: in a Coulomb-free test at 10 kV/cm with \(L=6a\), raising the damping from 1.5 to 6 meV cut the largest wall error in \(2\le E\le4\), measured against the unbounded system, by a factor of about 20, against 8.6 from this estimate at \(E=3\). For large \(L\), \(t_r\) grows as \(\sqrt L\), so enlarging the box is a poor cure.

Instead, use a diagonal factor \(D(x)=e^{-g(x)}\), equal to one except near the downhill wall:

\[
\phi_1=DH_s\phi_0,\qquad \phi_{n+1}=D(2H_s\phi_n-D\phi_{n-1}).
\]

Let \(S=\phi_0+2\sum_{n\ge1}q^n\phi_n\). Dividing the recursion by \(D\) gives \(2H_s\phi_n=D^{-1}\phi_{n+1}+D\phi_{n-1}\). Multiply by \(2q^n\), sum over \(n\ge1\), and add \(2H_s\phi_0=2D^{-1}\phi_1\):

\[
2H_sS=(qD)^{-1}(S-\phi_0)+qD(S+\phi_0).
\]

Since \(D\phi_0=\phi_0\), this rearranges to

\[
\left\{\tfrac12[(qD)^{-1}+qD]-H_s\right\}S=i\sqrt{1-z^2}\,\phi_0 .
\]

For \(\Gamma\to0\) the bracket is \(\cos\theta\cosh g+i\sin\theta\sinh g\). The layer therefore acts as an absorbing potential \(R\sin\theta\sinh g\), plus a small real shift of second order in \(g\).

Two moments can still be had per matrix product. Define \(a_{mn}=\langle\phi_m|D^{-1}|\phi_n\rangle\) and \(b_{mn}=\langle\phi_m|D|\phi_n\rangle\). Applying the symmetric \(H_s\) to either side gives

\[
a_{m,n+1}+b_{m,n-1}=a_{m+1,n}+b_{m-1,n}.
\]

Hence \(Q_{mn}=a_{m,n+1}-b_{m-1,n}\) equals \(Q_{m+1,n-1}\): it depends on \(m+n=K\) alone. With \(\mu_n=\langle0|\phi_n\rangle\), applying \(H_s\) to \(\phi_0\) yields \(2a_{1K}=\mu_{K+1}+\mu_{K-1}\). Thus \(Q_{1,K-1}=a_{1K}-\mu_{K-1}=(\mu_{K+1}-\mu_{K-1})/2\), and

\[
\mu_{2k}-\mu_{2k-2}=2(a_{kk}-b_{k-1,k-1}),
\]
\[
\mu_{2k+1}-\mu_{2k-1}=2(a_{k,k+1}-b_{k-1,k}).
\]

## Pseudocode, cost and stability

```
calibrate c(h), Z(h) from the zero-field 1s state
build H; Emin = min V; Emax = max V + 8/h^2
Ec = (Emax+Emin)/2; R = (Emax-Emin)/2, slightly enlarged
S = (H-Ec)/R; D = edge factors (all one if f=0)
p = contact site; dp = p; u = S p; v = D u
mu[0] = 1; mu[1] = v[contact]
for k = 1 ... N/2:
    mu[2k] = mu[2k-2] + 2*(v.u - p.dp)
    w = 2 S v - dp; dv = D v
    mu[2k+1] = mu[2k-1] + 2*(v.w - p.dv)
    (p, v, u, dp) = (v, D w, w, dv)
for each E and Gamma:
    s = mu[0] + 2*(mu[1] q + mu[2] q^2 + ...) by Horner's rule
    A = 4 Re(s / sqrt(1-z^2)) / (R h^2 Z)
```

The vectors are real, and one set of moments serves every damping down to the smallest used in choosing \(N\). The number of sites grows as \(L^2/h^2\). If the on-site energy \(-2c/h\) sets \(E_{\min}\), then \(N\propto h^{-3/2}/\Gamma\) and the work scales as \(L^2h^{-7/2}/\Gamma\).

Without the layer, the recursion is stable when the whole spectrum lies inside the scaling interval; an eigenvalue outside makes \(T_n\) grow exponentially. The bounds above are safe because the lattice kinetic energy lies in \([0,8/h^2]\). Motion along \(x\) has a band of width \(4/h^2\), so \(fL+E<4/h^2\) is also needed. Otherwise the accelerated pair is turned back by the lattice.

## Limits that fix signs and factors

**Zero field.** Put \(\phi=e^{-r/\nu}u(r)\) and \(E=-1/\nu^2\). The s-wave equation becomes \(ru''+(1-2r/\nu)u'+(2-1/\nu)u=0\), with series coefficients obeying \((k+1)^2u_{k+1}=[(2k+1)/\nu-2]u_k\). The series ends at \(\nu=k+\tfrac12\), which gives \(E_n=-1/(n-\tfrac12)^2\). The normalisation of the solutions is quoted here, not derived: in step units the bound weights are \(4/\nu^3\) and the continuum is \(2/(1+e^{-2\pi/\sqrt E})\). The first agrees with the 1s value found above, \(4\pi\times8/\pi=32\), and the lattice spectrum in the worked example is compared with both. The two join at the edge: \(d\nu/dE=\nu^3/2\) turns the weights into a density of 2.

**Weak field.** Solve \((H_0+4)\phi_1=-x\phi_0\) with \(\phi_1=x(\alpha+\gamma r)\phi_0\). Substitution gives \(8\gamma+(4\alpha-3\gamma)/r=-1\), so \(\gamma=-1/8\) and \(\alpha=-3/32\). In the 1s state \(\langle r^2\rangle=\langle r^3\rangle=3/8\), and \(x^2\) averages to \(r^2/2\). The shift is

\[
\Delta E=\frac{f^2}{2}\cdot\frac38(\alpha+\gamma)=-\frac{21}{512}f^2 .
\]

Lattice diagonalization at \(f=0.5\), \(h=0.1\) gives 1.011 times this value.

**No Coulomb attraction.** The momentum changes linearly in time. Completing the square in the accumulated phase gives

\[
C(t)=\int\frac{d^2p}{(2\pi)^2}e^{-ip^2t-if^2t^3/12}=\frac{e^{-if^2t^3/12}}{4\pi it}.
\]

The last form holds for \(t>0\). The momentum integral needs a convergence factor, so at \(t=0\) the denominator is to be read as \(4\pi i(t-i0)\); using the plain \(1/t\) in the real part would lose a constant half step. For \(\Gamma\to0\), differentiating \(A\) with respect to \(E\) removes this constant, cancels the \(1/t\) and leaves an Airy integral. Integrating up from \(A=0\) far below the gap restores the constant. With \(\kappa=(2/f)^{2/3}\),

\[
\frac{dA}{dE}=\frac1{2\pi}\int_{-\infty}^{\infty}e^{i(Et-f^2t^3/12)}dt=\kappa\,\mathrm{Ai}(-\kappa E),
\]
\[
A(E)=\int_{-\kappa E}^\infty\mathrm{Ai}(s)\,ds .
\]

This is the two-dimensional Franz-Keldysh step; damping averages it with a Lorentzian.

## Worked example

Take electron and in-plane hole masses 0.05 and 0.30 \(m_0\), and \(\varepsilon=13\). Then \(\mu=1/(1/0.05+1/0.30)=0.0429\,m_0\), \(a=16.05\) nm and \(Ry=3.450\) meV. The field unit \(Ry/(ea)\) is 2.150 kV/cm, so 10 kV/cm means \(f=4.652\).

The main grid has \(h=0.1a=1.6\) nm and \(L=15a=241\) nm. In a field, the layer occupies \(x<-0.6L\), with \(g=20\sigma^2/(R\sin\theta_0)\). Here \(\sigma\) rises linearly from 0 to 1 across the layer and \(\theta_0\) is taken at \(E=-4\).

At 10 kV/cm, \(E_{\min}\simeq-73\) and \(E_{\max}\simeq870\). For \(E=4\), \(\epsilon=10^{-4}\) and the smallest damping, 1.5 meV or \(0.435\,Ry\),

\[
N\simeq\frac{9.21}{0.435}\sqrt{77\times866}\simeq5.5\times10^3 .
\]

The run used 5476 moments.

Convergence at 10 kV/cm is measured by the largest difference in the window \(-10\le E/Ry\le4\), relative to the peak at the same damping:

| Comparison | 1.5 meV | 3 meV | 6 meV |
|---|---:|---:|---:|
| \(h=0.20a\) against \(a/15\) | – | 1.8% | 2.7% |
| \(h=0.15a\) against \(a/15\) | – | 0.9% | 1.4% |
| \(h=0.10a\) against \(a/15\) | – | 0.3% | 0.4% |
| Hard wall against layer, \(L=15a\) | 12% | 1.9% | 0.08% |
| Layer, \(L=6a\) against \(24a\) | 0.5% | 0.2% | 0.03% |

The spacing rows hold \(L=15a\); the last two hold \(h=0.15a\). Damping hides a hard-wall echo but does not reduce the spacing error, which is larger at 6 meV in this relative measure. At zero field and 3 meV, the spectrum differs from the analytic one by 0.3% of the peak.

| Field (kV/cm) | Peak (meV) | Height (steps) | Extra half width (meV) |
|---:|---:|---:|---:|
| 0 | −13.80 | 11.9 | 0.03 |
| 5 | −14.39 | 10.1 | 0.31 |
| 10 | −14.69 | 7.5 | 1.67 |

These values are for 3 meV damping. At \(h=0.1a\) the last digit of a peak position in a field is not converged: in the continuum limit the 10 kV/cm peak lies about 0.015 meV lower, at \(-14.71\) meV. The last column is the half width on the low-energy side minus \(\Gamma\). The zero-field height is mostly the 1s Lorentzian, \(32/(\pi\times0.8695)=11.7\) steps.

At 5 kV/cm the quadratic law predicts a shift of \(-0.77\) meV; the peak moves by \(-0.60\) meV at 3 meV damping and \(-0.73\) meV at 1.5 meV. At 10 kV/cm it predicts \(-3.1\) meV, but the peak moves by only \(-0.9\) meV, so the quadratic law no longer describes the peak. A damped, asymmetric peak need not sit at the resonance energy, so this difference does not measure the error in the level shift itself. The 1s resonance pole moves by \(-0.87\) meV at 5 kV/cm and by \(-2.0\) meV at 10 kV/cm, with half widths of 0.34 and 2.0 meV. At this field the peak position depends on damping, running from \(-15.0\) to \(-14.0\) meV between 1.5 and 6 meV. The extra half width is steadier, 1.7 to 1.8 meV. It is a line-shape measure, not a resonance width.

For modulation between 0 and 10 kV/cm at 3 meV damping, the largest absorption ratio below the zero-field peak is 1.37 on this grid and 1.38 in the continuum limit, near \(-20\) meV. Absorption there rises from 2.3 to 3.2 steps, so the transparent state is still lossy. Lorentzian damping puts much of that loss in the tail, and the ratio is only indicative.

## Relation to a real well

The electron mass, the permittivity and the gap of 0.8 eV are rough values for an InGaAsP-type well for use near 1.55 µm. The in-plane hole mass of 0.30 \(m_0\) is an illustrative, heavy choice. In an unstrained well the top hole subband is usually much lighter in the plane than across it, with a mass nearer 0.1 \(m_0\). With 0.10 \(m_0\) the strict two-dimensional binding would be 10.7 meV and the field unit 1.30 kV/cm, so a given field would act more strongly than in the tables above. Strict two-dimensionality is the assumption that moves the energies most among those sized here. Averaging the attraction over infinite-well envelopes 8 nm wide, and solving the radial equation by finite volumes, lowers the binding from 13.8 to 9.1 meV, or by 34%. The more weakly bound pair also ionises much more easily: its 1s resonance half width is 1.6 meV at 5 kV/cm and 4.9 meV at 10 kV/cm, against 0.34 and 2.0 meV in the strict model, so the field tables above do not carry over to a well of this width. Changing the hole mass by −30% or +30% gives 13.0 or 14.3 meV in the strict model. The ratio of 1s kinetic energy to gap, \(4Ry/E_g=1.7\%\), is small, but it does not bound nonparabolicity. In an infinite well of width \(w=8\) nm the electron's confinement energy \(\hbar^2\pi^2/(2m_ew^2)\), with \(m_e=0.05\,m_0\), is about 118 meV, or 15% of the gap. Finite barriers reduce it: with the same mass and barriers of 100 to 300 meV it is 39 to 59 meV, or 5 to 7% of the gap. Confinement raises the in-plane electron mass above its band-edge value, so a quantitative calculation needs in-plane subband masses. At 300 K the thermal energy is 25.9 meV, above either binding energy. Thermal broadening is not calculated here; the 3 meV damping is an assumed value. The field is about 5% of a rough 200 kV/cm breakdown field. A field across the well, instead of along it, produces a different effect that this Hamiltonian does not describe.
